# Porous-film modulus from surface-wave dispersion: boundary determinant and parameter correlation

## The decision: fix, free or constrain

A program that fits a film's Young modulus $E$ to surface-acoustic-wave velocities must decide what to do with density $\rho$ and thickness $h$. They can be held at measured values, left free, or constrained by their measured values and errors. For the porous film treated below, the first choice turns a 1 % density error into an error of nearly 8 % in $E$. The second leaves $E$ so poorly determined that half its true value fits the data. The third gives an error of 6.5 % in $E$ when density is known to 2 % and thickness to 0.5 %; holding both at their measured values would then give 16 %. The covariance of the fit shows why.

## Model and conventions

The film is elastic, lossless, isotropic and welded to a cubic half-space with a (001) surface. Its Poisson ratio $\nu$ is taken as known. The wave travels along [100], where symmetry separates sagittal motion from transverse motion. Depth $z$ increases into the substrate, and $\zeta=kz$, $c=\omega/k$, $\varphi=kx-\omega t$. Primes denote $d/d\zeta$. With

$$u_x=U\cos\varphi,\quad u_z=W\sin\varphi,\quad \sigma_{xz}=ks\cos\varphi,\quad \sigma_{zz}=kn\sin\varphi,$$

all four amplitudes are real functions of $\zeta$.

Let $\mu=E/[2(1+\nu)]$, let $\lambda$ be the other Lamé constant, $M=\lambda+2\mu$ and $X=\rho c^2$. The strains are $\epsilon_{xx}=-kU\sin\varphi$, $\epsilon_{zz}=kW'\sin\varphi$ and $\gamma_{xz}=k(U'+W)\cos\varphi$. Hooke's law therefore gives

$$s=\mu(U'+W),\qquad n=MW'-\lambda U,\qquad \sigma_{xx}=k(\lambda W'-MU)\sin\varphi .$$

The $x$ equation of motion, divided by $k^2\cos\varphi$, is $-XU=\lambda W'-MU+s'$. The $z$ equation, divided by $k^2\sin\varphi$, is $-XW=-s+n'$. Eliminating $W'=(n+\lambda U)/M$ from the first gives

$$\begin{aligned}
U'&=s/\mu-W, & W'&=(n+\lambda U)/M,\\
s'&=(E_p-X)U-(\lambda/M)n, & n'&=s-XW,
\end{aligned}$$

where $E_p=M-\lambda^2/M=4\mu(\lambda+\mu)/M=E/(1-\nu^2)$ is the plate modulus. In short, $y'=Ay$ with $y=(U,W,s,n)$.

## Crossing the film with real arithmetic

Compressional and shear waves varying as $e^{\pm a\zeta}$ and $e^{\pm b\zeta}$ obey their wave equations if

$$a^2=1-X/M,\qquad b^2=1-X/\mu .$$

The eigenvalues of $A$ are thus $\pm a,\pm b$, and $A^2$ has two double eigenvalues, $a^2$ and $b^2$. The projectors on its two eigenspaces are

$$\Pi_a=\frac{A^2-b^2}{a^2-b^2},\qquad \Pi_b=-\frac{A^2-a^2}{a^2-b^2}.$$

Splitting the exponential into even and odd powers of $A$ gives

$$e^{A\zeta}=\Big[\cosh a\zeta+A\frac{\sinh a\zeta}{a}\Big]\Pi_a+\Big[\cosh b\zeta+A\frac{\sinh b\zeta}{b}\Big]\Pi_b .$$

For negative $a^2$ or $b^2$ the hyperbolic functions become cosines and sines, and the result stays real. At $a=0$ or $b=0$ the quotient takes its limit $\zeta$. The denominator $a^2-b^2=X(1/\mu-1/M)$ is positive.

## Eliminating the substrate

The same equations hold in the substrate with $M\to C_{11}$, $\lambda\to C_{12}$, $\mu\to C_{44}$ and $X\to X_s=\rho_sc^2$. Define $m=C_{11}-X_s$, $d=C_{44}-X_s$ and $\kappa=C_{12}+C_{44}$. A solution decaying as $e^{-q\zeta}$ must satisfy

$$(C_{44}q^2-m)U=\kappa qW,\qquad (C_{11}q^2-d)W=-\kappa qU .$$

Multiplying the two equations gives a quadratic in $q^2$. With $P=q_1q_2$ and $S=q_1+q_2$,

$$P=\sqrt{\frac{md}{C_{11}C_{44}}},\quad Q=q_1^2+q_2^2=\frac{C_{44}d+C_{11}m-\kappa^2}{C_{11}C_{44}},\quad S=\sqrt{Q+2P}.$$

$P$ and $S$ are real for a bound wave even when $q_1,q_2$ are complex conjugates, so the individual roots are not needed.

Write $(U,W)'=-G(U,W)$. The two solutions have amplitude ratios $r_j=W/U=(C_{44}q_j-m/q_j)/\kappa$, and the first row of $G$ must satisfy $G_{11}+G_{12}r_j=q_j$. Subtracting the two cases, with $\Delta=C_{44}P+m$ and $r_2-r_1=(q_2-q_1)\Delta/(\kappa P)$, gives $G_{12}=\kappa P/\Delta$. Then

$$G_{11}=q_1-G_{12}r_1=\frac{m(q_1+P/q_1)}{\Delta}=\frac{mS}{\Delta}.$$

The second row satisfies $G_{21}+G_{22}r_j=q_jr_j=(C_{44}q_j^2-m)/\kappa$. Subtraction gives $G_{22}=C_{44}SP/\Delta$. From $\det G=P$,

$$G_{21}=\frac{G_{11}G_{22}-P}{G_{12}}=\frac{mC_{44}S^2-\Delta^2}{\kappa\Delta}=-\frac{\kappa m}{C_{11}\Delta}.$$

The last step inserts $S^2=Q+2P$. The terms $2mC_{44}P$, $m^2$ and $C_{44}md/C_{11}$ cancel, leaving $-\kappa^2m/C_{11}$ in the numerator.

Now $s=C_{44}(U'+W)$ and $n=C_{11}W'-C_{12}U$ give $(s,n)^T=Z(U,W)^T$ with

$$Z=\frac{C_{44}}{\Delta}\begin{pmatrix}-mS&m-C_{12}P\\ m-C_{12}P&-C_{11}SP\end{pmatrix}.$$

## Boundary determinant

The free surface has $s=n=0$. Start two film solutions there, $(1,0,0,0)$ and $(0,1,0,0)$, and carry them to $\zeta=kh$. Let $Y_u$ and $Y_t$ be the resulting $2\times2$ displacement and traction blocks. Continuity at the weld requires $Y_tu_0=ZY_uu_0$ for some nonzero $u_0$, hence

$$D(c,f)=\det[Y_t-ZY_u]=0 .$$

Several layers need only successive multiplications. Without a film the condition is $\det Z=0$.

## What a thin film reveals

To first order in $kh$, the traction at the film's base is

$$Y_tu_0=kh\,\mathrm{diag}(E_p-X,\,-X)\,u_0 .$$

Let $Z(c_0)u_0=0$ define the bare-substrate wave, with $u_0=(U_0,W_0)$, and multiply the boundary condition from the left by $u_0^T$. Because $Z$ is symmetric, $u_0^TZ(c_0)=0$, which removes the first-order changes of $Y_u$ and of the wave shape. What remains is

$$\delta c=kh\,\frac{(E_p-\rho c_0^2)U_0^2-\rho c_0^2W_0^2}{u_0^TZ'(c_0)u_0},$$

where here $Z'=dZ/dc$. Film stiffness raises the velocity and film inertia lowers it. At this order the whole curve contains one number, a combination of $hE$ and $h\rho$. Three parameters cannot be obtained from it.

In a second limit, curvature cannot separate the three parameters either. If $\rho c^2\gg M$ and the frequency is not too low, the waves in the film run almost vertically and its in-plane gradients may be dropped. The horizontal motion is then $U=\cos(\omega z\sqrt{\rho/\mu})$, and the ratio of traction to displacement at the base is

$$\frac{\mu\,dU/dz}{U}\Big|_{z=h}=-\omega^2\rho h\,\frac{\tan\chi}{\chi},\qquad \chi=\omega h\sqrt{\rho/\mu}.$$

The vertical motion obeys the same law with $M$ in place of $\mu$. For small $\chi$, $\tan\chi/\chi\approx1+\chi^2/3$, so the modulus enters the horizontal law through $\rho c^2\chi^2/3$. This must be much larger than the dropped plate term $E_p$, which sets the lower limit on frequency. At fixed $\nu$, the film therefore enters through $\rho h$ and $\rho h^2/E$ alone. Both are unchanged if $h\propto1/\rho$ and $E\propto1/\rho$. Along that line the data are blind in this limit; the neglected in-plane terms supply the remaining information.

## Covariance

Use $p=(\ln E,\ln\rho,\ln h)$, so that small errors are relative errors. Let $J_{ij}=\partial c(f_i)/\partial p_j$, let $\sigma$ be the independent velocity error, and let $\Lambda$ be the diagonal matrix of inverse variances from outside measurements (zero for $E$). Linearizing the least-squares condition for velocity errors $\varepsilon$ and outside errors $\eta$ gives

$$\delta p=H^{-1}(J^T\varepsilon/\sigma^2+\Lambda\eta),\qquad H=J^TJ/\sigma^2+\Lambda .$$

The bracket has covariance $J^TJ/\sigma^2+\Lambda=H$, so $\mathrm{cov}(p)=H^{-1}HH^{-1}=H^{-1}$. The correlation of two parameters is $(H^{-1})_{ij}/\sqrt{(H^{-1})_{ii}(H^{-1})_{jj}}$.

## Pseudocode

```
velocity(f, layers):
    c = c0                        # root of det Z = 0
    repeat 7 times:
        c -= D(c)*step / (D(c+step) - D(c))   # step 0.1 m/s
    return c

invert(data, outside values and errors):
    p = log(initial E, outside rho, outside h)
    damping = 0.001
    repeat:
        J = central differences of velocity in p
        H = J^T J/sigma^2 + Lambda
        g = J^T (data - c)/sigma^2 + Lambda (outside - p)
        solve (H + damping*diag(H)) dp = g
        limit the largest |dp| to 0.4
        if misfit does not rise: p += dp; damping /= 10
        else: damping *= 10
    return exp(p), inverse(H)
```

The misfit includes the outside-data terms. The iteration may stop when the undamped step $H^{-1}g$ is far below the parameter errors.

## Cost and stability

One velocity takes 14 determinants. An iteration needs six curves for $J$, one for the current model and one for the trial, so 19 frequencies cost $14\times8\times19=2128$ determinants, each a fixed number of scalar operations per layer. Frequencies and data sets can be processed as arrays.

The velocity must stay where $m$, $d$ and $Q+2P$ are positive. Outside that range the substrate wave is no longer bound and the real formulas do not apply. Newton's method started at $c_0$ suits a thin film with $\chi$ well below $\pi/2$. Near or beyond that value, follow the root upward from low frequency and watch for other modes. In thick layers with $a^2$ or $b^2$ positive, growing exponentials swamp decaying ones; an impedance recursion is then safer than a product of transfer matrices.

## Worked example

The film has $E=5$ GPa, $\nu=0.25$, $\rho=1.2$ g/cm³ and $h=600$ nm. The substrate has $C_{11},C_{12},C_{44}=166,64,80$ GPa and density 2.33 g/cm³, rounded values for silicon. There are 19 equally spaced frequencies from 20 to 200 MHz, with $\sigma=0.5$ m/s.

The bare-substrate root is $c_0=4926.1$ m/s, with $|W_0/U_0|=1.225$. The plate modulus is $5/(1-0.25^2)=5.33$ GPa, against $\rho c_0^2=29.1$ GPa. Stiffness and inertia thus contribute in the ratio

$$\frac{5.33}{29.1\,(1+1.225^2)}=0.073 .$$

In the thin-film formula they give $dc/d(kh)=+53.9$ and $-736.0$ m/s. This film is mainly a mass load.

Solving the determinant and differentiating numerically gives the following, all in m/s except $f$.

| $f$ (MHz) | $c$ | $\partial c/\partial\ln E$ | $\partial c/\partial\ln\rho$ | $\partial c/\partial\ln h$ |
|---|---|---|---|---|
| 20 | 4915.58 | 0.86 | −11.39 | −10.59 |
| 50 | 4899.49 | 2.33 | −29.07 | −27.21 |
| 100 | 4871.44 | 5.79 | −61.01 | −58.04 |
| 150 | 4841.14 | 11.58 | −97.82 | −95.26 |
| 200 | 4807.51 | 21.63 | −142.55 | −143.08 |

At 200 MHz, $kh=0.157$ and the first-order modulus sensitivity would be $53.9\times0.157=8.5$ m/s. The full value is 21.6 m/s, so most of the modulus signal there comes from higher orders. With density and thickness fixed, the top of the band therefore carries most of the information on $E$.

The singular values of $J$ are 499, 8.26 and 0.112 m/s. The last belongs to the direction $(-0.576,0.534,-0.619)$ in $(\ln E,\ln\rho,\ln h)$, close to the blind direction $(-1,1,-1)/\sqrt3$ of the vertical-wave limit. That limit requires $\rho c_0^2\chi^2/3\gg E_p$. Even at 200 MHz, where $\chi=0.584$, the left side is only 3.3 GPa against 5.33 GPa, so the limit does not explain the small singular value. By the last row of the table, changing the three parameters by 1 % each along $(-1,1,-1)$ shifts $c$ by −0.21 m/s, as much as a 1 % change in $E$ alone. The small value reflects the narrow range of $kh$: when all frequencies are lowered together, it falls relative to the largest singular value, at first about as the 1.5th power of the frequency and only at much lower frequencies close to the square (exponent 1.85 between 1/16 and 1/32 of the band).

The linearized relative errors of $E$ are:

- $E$ free, density and thickness exact: 1.1 %.
- $E$ and density free, thickness exact: 7.0 %.
- $E$ and thickness free, density exact: 7.9 %.
- All three free: 257 %.

The last figure is no usable interval, since linearization fails at that size; a refit shows directly that this data set cannot tell $E$ from half its value. With $E$ held at 2.5 GPa, half the true value, density and thickness adjust to 2.17 g/cm³ and 315 nm, and the rms misfit is only 0.03 m/s. The valley is not symmetric: with $E$ held at 10 GPa, the refit leaves an rms misfit of about 0.7 m/s, above the noise. With all three free, the linearized correlations are $-0.9995$ for $E$–$\rho$, $0.9996$ for $E$–$h$ and $-0.99999$ for $\rho$–$h$. A direct refit to noise-free velocities shows the consequence. With density fixed 5 % too high and thickness free, the fit returns $E=4.74$ GPa and $h=567$ nm, with an rms misfit of 0.0025 m/s, two hundred times below the noise. A good fit is no evidence for the right film.

Suppose now that density is known to 2 % and thickness to 0.5 %. If both are held at their measured values, the errors pass into $E$ with factors 7.74 and 7.61, and independent errors combine to

$$\sqrt{(7.74\times2)^2+(7.61\times0.5)^2+1.1^2}\;\%=16\;\% .$$

Using the same information as constraints gives errors of 6.5 % in $E$, 0.88 % in density and 0.49 % in thickness. The correlations are 0.83 for $E$–$\rho$, 0.15 for $E$–$h$ and $-0.40$ for $\rho$–$h$. The velocities improve the density considerably and the thickness hardly at all. In 200 full inversions, with random errors rescaled to have the stated covariance, $\ln E$ scattered by 6.4 %. Linearization is adequate here.

## Real films and failure modes

These parameters are rough typical values for a porous organosilicate dielectric on silicon, and the band is of the kind used in laser-excited measurements. The noise and the outside errors are assumptions, to be replaced by those of the instrument. Real films break several assumptions of the model. The following shifts of $E$ come from refitting altered noise-free velocities, with the 2 % and 0.5 % constraints centred on the original density and total thickness:

- True $\nu=0.30$, assumed 0.25: +9.1 %.
- All velocities 0.01 % high, as from a path-length error: −8.4 %.
- Propagation 1° off [100], which raises the bare-substrate velocity by 0.14 m/s, applied at all frequencies: −2.5 %.
- The top 10 nm densified to 20 GPa and 1.8 g/cm³: +0.7 %.
- Tensile film stress of 60 MPa, which replaces $\rho c^2$ by $\rho c^2-\sigma_0$ in the film's equations of motion (any change of the elastic constants with strain is left out): +0.3 %.

The first two each exceed the statistical error. Poisson's ratio therefore belongs in the error budget, and the velocity scale needs calibration, for example on a bare wafer over the same path and direction.

The sign of the second shift is unexpected, since a stiffer film raises the velocity. It follows from the freedom of the density. Take the five tabulated rows with $h$ fixed. The part of the $E$ column that density cannot imitate is $J_E+0.1344J_\rho$, which is $-0.67,-1.58,-2.41,-1.57,+2.47$ m/s. Its sum is negative, so a uniform positive velocity offset is fitted by a lower modulus.

Pores of 2 nm are small against both the 600 nm film and the 24 µm wavelength at 200 MHz, which supports treating the film as a continuum. Film anisotropy, damping, gradual density profiles and errors in the substrate constants are not included, and the quoted 6.5 % does not cover them. Errors in the substrate constants can outweigh everything listed above: if the true $C_{11}$ or $C_{44}$ is 0.1 % higher than the value used, the fitted $E$ shifts by −27 % or −18 %. These errors act mainly through the bare-substrate velocity, which rises by 1.9 or 1.1 m/s; rescaling all velocities so that the bare-substrate value matches the model reduces both shifts to about 0.01 %. The rounded silicon constants therefore serve this example only and should not be used to invert real data.
